# Soft saturation from precursor decomposition, and what the zero-time intercept measures

## What goes wrong

The growth per cycle in atomic layer deposition can be read from a saturation curve: the precursor pulse is lengthened until the growth stops rising. When the precursor also decomposes at a steady rate throughout the pulse, the growth does not stop rising, and the value read depends on where the curve was cut off. In the example used below, the self-limited reaction contributes 0.080 nm per cycle. A 4 s pulse gives 0.096 nm and an 8 s pulse gives 0.112 nm, which are 20 % and 40 % above the self-limited value.

The remedy is to fit a straight line to the long-pulse data and extrapolate it to zero pulse time. This removes steady decomposition. It returns the self-limited growth under conditions that the curve itself cannot confirm, so the size of the possible error matters as much as the procedure.

## Why the curve keeps rising

Let \(t\) be the length of the precursor pulse and \(G(t)\) the film thickness added per complete cycle. Every pulse starts from a surface whose adsorption sites have all been restored by the co-reactant. Let \(\theta\) be the fraction of these sites covered during the pulse, so that \(\theta(0)=0\). For a square pulse at constant precursor pressure and first-order adsorption with rate constant \(k\),

\[
\frac{d\theta}{dt}=k(1-\theta).
\]

The free fraction therefore obeys \(d(1-\theta)/dt=-k(1-\theta)\) and starts at one, which gives \(1-\theta=e^{-kt}\).

Let \(g\) be the thickness per cycle when every site has reacted once and nothing decomposes. Adsorption then adds thickness at the rate \(gk(1-\theta)\). Suppose that decomposition adds thickness at a constant rate \(r\), whatever the coverage, and neither uses up nor reopens sites. This is what "parallel" means here. The two rates add:

\[
\frac{dG}{dt}=gk\,e^{-kt}+r .
\]

Integrating from zero, with \(\int_0^t k e^{-ks}ds=1-e^{-kt}\), gives

\[
G(t)=g\left(1-e^{-kt}\right)+rt .
\]

Once \(kt\gg1\), the curve follows the line \(g+rt\). Its slope is the decomposition rate and its intercept is the self-limited growth. In this model the growth per cycle has no saturation value; only the adsorption part saturates.

The example takes \(g=0.08\) nm, \(k=3\ \mathrm{s^{-1}}\) and \(r=0.004\) nm/s:

| Pulse (s) | \(G\) (nm) | \(G\) with \(r=0\) (nm) |
|---|---|---|
| 0.5 | 0.0641 | 0.0621 |
| 1 | 0.0800 | 0.0760 |
| 2 | 0.0878 | 0.0798 |
| 4 | 0.0960 | 0.0800 |
| 8 | 0.1120 | 0.0800 |

Doubling the pulse from 4 to 8 s raises the growth by \(0.004\times4=0.016\) nm, or 17 % of the 4 s value. With decomposition switched off and all else held fixed, the same doubling raises it by 0.0006 %. The linear term is thus the cause of the soft curve in this model.

The 1 s entry is a trap. It agrees with \(g\) because about 0.004 nm of unfinished adsorption happens to be replaced by 0.004 nm of decomposition. Agreement with an expected growth per cycle at one pulse length does not show that the reaction is self-limited.

## What the intercept contains

### Decomposition that changes during the pulse

Keep the assumption that decomposition leaves the site balance alone, but let its rate \(D'(t)\) vary and settle to a constant \(m\). The growth is

\[
G(t)=g(1-e^{-kt})+\int_0^t D'(s)\,ds .
\]

Subtracting \(mt=\int_0^t m\,ds\) and letting \(t\) grow gives the intercept \(b\) of the long-pulse line:

\[
b=\lim_{t\to\infty}[G(t)-mt]=g+\int_0^\infty[D'(s)-m]\,ds ,
\]

provided that the integral converges. Extrapolation removes the steady part of decomposition, while any initial excess or deficit stays in the intercept.

Suppose that decomposition proceeds at rate \(r_0\) on free sites and \(r_1\) on covered ones. Then

\[
D'=r_0e^{-kt}+r_1(1-e^{-kt})=r_1+(r_0-r_1)e^{-kt}.
\]

The steady rate is \(m=r_1\), and integration of the remaining exponential gives

\[
b=g+\frac{r_0-r_1}{k}.
\]

If free sites decompose the precursor ten times faster than covered ones, with \(r_1=0.004\) nm/s, the excess is \(0.036/3=0.012\) nm. The intercept becomes 0.092 nm, 15 % above \(g\). If only covered sites decompose it, the intercept is 0.0787 nm, 1.7 % below \(g\). The error is asymmetric because \(r_0\) cannot fall below zero but can greatly exceed \(r_1\).

A transient need not be proportional to the free fraction. An extra rate \(a(1-\theta)^2\), for a reaction that needs two free sites, contributes \(\int_0^\infty a e^{-2ks}ds=a/(2k)\) to the intercept.

### Decomposition that reopens sites

An adsorbed species may also lose its ligands, leave its metal atom in the film and expose a site that can adsorb again. Decomposition then feeds the adsorption reaction and is no longer parallel to it. With a reopening rate \(d\) per covered site,

\[
\frac{d\theta}{dt}=k(1-\theta)-d\theta=k-\lambda\theta,\qquad \lambda=k+d .
\]

The solution that starts at zero is \(\theta=(k/\lambda)(1-e^{-\lambda t})\). Since \(1-k/\lambda=d/\lambda\), the free fraction is

\[
1-\theta=\frac{d}{\lambda}+\frac{k}{\lambda}e^{-\lambda t}.
\]

Including the two direct decomposition rates as well, the growth rate is

\[
\frac{dG}{dt}=(gk+r_0)(1-\theta)+r_1\theta .
\]

Inserting \(\theta\) and collecting the constant and exponential parts gives

\[
\frac{dG}{dt}=\underbrace{\frac{d(gk+r_0)+kr_1}{\lambda}}_{m}
+\frac{k(gk+r_0-r_1)}{\lambda}e^{-\lambda t}.
\]

Integration of the exponential supplies another factor \(1/\lambda\):

\[
G(t)=mt+b(1-e^{-\lambda t}),\qquad
b=\frac{k(gk+r_0-r_1)}{(k+d)^2}.
\]

For \(d=0\) this returns the previous result. For reopening alone, \(r_0=r_1=0\), the slope is \(m=gkd/\lambda\). Define \(x=m/(gk)=d/\lambda\). Then \(k/\lambda=1-x\), and

\[
b=g\left(\frac{k}{\lambda}\right)^2=g(1-x)^2 .
\]

One factor \(1-x\) arises because the growth rate starts at \(gk\) but falls only to \(m\), so that the transient has the height \(gk(1-x)\). The other arises because the transient lasts \(1/\lambda\) instead of \(1/k\).

To produce the example's slope by reopening alone, \(x=0.004/(0.08\times3)=0.0167\), which requires \(d=0.051\ \mathrm{s^{-1}}\). The intercept is then 0.0774 nm, 3.3 % below \(g\).

### Why one curve cannot decide

All these cases with rates linear in \(\theta\) have the same shape, \(mt+b(1-e^{-\lambda t})\). A perfect curve yields three numbers, \(m\), \(b\) and \(\lambda\), whereas the model has five parameters, \(g\), \(k\), \(d\), \(r_0\) and \(r_1\). A good fit therefore does not establish that \(b=g\).

A second curve at another precursor pressure helps, with temperature held fixed. Assume that \(k\), \(r_0\) and \(r_1\) are proportional to pressure and that \(d\) is independent of it. Without reopening, doubling the pressure doubles the slope. With reopening alone, the slope \(gdk/(k+d)\) cannot exceed \(gd\), and in the example it is already within 2 % of that ceiling, so it hardly changes. A slope that fails to double does not single out reopening, however. A decomposition rate on covered sites that does not depend on pressure also leaves the slope unchanged, and for the slow sites treated below the slope fitted between 2 and 8 s rises only by a factor of 1.25.

This comparison does not detect a difference between \(r_0\) and \(r_1\), because \((r_0-r_1)/k\) does not change with pressure. A curve taken at a lower temperature gives another estimate of \(g\) if decomposition on free sites is negligible there. A negligible slope does not show this, because without reopening the slope measures only \(r_1\). The estimate can be carried over only if the density of adsorption sites is also the same at both temperatures.

## Choosing the pulses for the fit

A line fitted too early mistakes unfinished adsorption for decomposition. For pulses \(t_i\) with mean \(\bar t\), the intercept of an unweighted least-squares line is the mean growth minus \(\bar t\) times the fitted slope. It can be written as \(\sum_i w_iG(t_i)\), with

\[
w_i=\frac1n-\frac{\bar t\,(t_i-\bar t)}{\sum_j(t_j-\bar t)^2}.
\]

These weights satisfy \(\sum_iw_i=1\) and \(\sum_iw_it_i=\bar t-\bar t=0\). The constant \(g\) is therefore reproduced, the term \(rt\) drops out, and

\[
b_{\rm fit}=g\left[1-\sum_iw_ie^{-kt_i}\right].
\]

The sum is the zero-time intercept of a line fitted to \(e^{-kt}\). That function is positive and decreasing, so its mean is positive and its fitted slope is negative; extrapolating back to zero raises the value further. The sum is positive, and for the parallel model the fitted intercept is too low.

Pulses of 2, 4, 6 and 8 s have \(\bar t=5\) s and weights \(1,\ 0.5,\ 0,\ -0.5\). The leading error is \(e^{-6}\), about 0.25 %. The fit gives an intercept of 0.0798 nm and a slope of 0.0040 nm/s.

Pulses of 0.5, 1, 1.5 and 2 s have the same weights, because all times are divided by four, but the leading error is now \(e^{-1.5}\). The intercept is 0.060 nm, 25 % below \(g\), and the slope is 0.0152 nm/s, nearly four times the decomposition rate. For square pulses at constant pressure, spaced in the ratio 1:2:3:4, the shortest should satisfy \(kt_1\gtrsim5\) if this bias is to stay below 1 %. When adsorption depletes the gas, the shortest pulse must be longer, as shown below.

Thickness errors pass through the same weights. If they are independent with standard deviation \(s\), the intercept has standard deviation

\[
s\sqrt{\sum_iw_i^2}=s\sqrt{1+0.25+0+0.25}=1.22\,s .
\]

An error of 0.1 nm on each 100-cycle film gives \(s=0.001\) nm per cycle and an intercept uncertainty of 0.0012 nm, or 1.5 % of \(g\). This assumes that thickness is proportional to the number of cycles. A nucleation delay must be removed first, for instance by taking the growth per cycle from films of several thicknesses.

Temperature drift is of similar size and does not average out if the pulses are run in order of length. Suppose that the temperature rises linearly with pulse length, from 620 K at 2 s to 622 K at 8 s, and that \(r\) follows an Arrhenius law with an assumed activation energy of 1.5 eV. The fitted intercept then falls by 0.0013 nm. The longest pulse carries the largest excess and has a negative weight. Running the pulse lengths in random order prevents a steady drift from following the pulse length systematically, but it only turns the bias into scatter. Over the 24 possible orders of these four pulses the shift averages to nearly zero, has a root-mean-square size of 0.0008 nm and can still reach 0.0013 nm in either direction.

## Pressure rise, purge tail and depletion

Real pulses are not square. The correction is simple for a well-mixed reactor in which adsorption and decomposition are both first order in precursor pressure. Let \(p\) be the pressure divided by its steady value without consumption, \(u\) the valve state (one when open, zero when closed) and \(\tau\) the gas residence time. Let \(F\) be the precursor supply expressed as the film growth rate it could sustain over the whole coated area. The gas balance is

\[
\tau\frac{dp}{dt'}=u-p-\frac1F\frac{dG}{dt'},
\]

where \(t'\) is running time. Integrate from the opening of the valve to the end of a complete purge. The left side vanishes because \(p\) is zero at both ends. With the effective exposure time \(E=\int p\,dt'\),

\[
0=t-E-\frac{G}{F},\qquad E=t-\frac{G}{F}.
\]

The slow rise and the tail cancel, and \(\tau\) disappears. Since both surface rates are multiplied by \(p\), the growth law keeps its form with \(E\) in place of \(t\): \(G=g(1-e^{-kE})+rE\). For long pulses the exponential vanishes, and

\[
G=g+r\left(t-\frac GF\right)\quad\Longrightarrow\quad
G=\frac{g+rt}{1+r/F}.
\]

Depletion divides intercept and slope by the same factor. The example assumes a total flow of 500 sccm with a precursor fraction of 0.02, a coated area of 0.20 m² and a film density of 9.3 g/cm³. This gives \(F=0.84\) nm/s, \(r/F\approx0.005\) and a long-pulse intercept of 0.0796 nm, 0.5 % below \(g\). A fit to shorter pulses also contains the error from unfinished adsorption, which is now governed by \(kE\). The condition on the shortest pulse becomes \(kE_1\gtrsim5\), or roughly \(t_1\gtrsim5/k+g/F\), with \(g/F\approx0.1\) s here. For \(k=30\ \mathrm{s^{-1}}\), pulses in the ratio 1:2:3:4 with \(kt_1=5\) give an intercept about 10 % below \(g\). The result does not cover pressure gradients along the reactor, or walls at another temperature than the film.

Precursor that survives the purge and meets the co-reactant is a different matter. If it adds the same thickness in every cycle, whatever the pulse length, that thickness goes into the intercept. For ideal mixing, a chamber volume of 2 L at 1 Torr and 620 K gives \(\tau=0.14\) s. The gas left after a 3 s purge could then form at most \(F\tau e^{-3\,\mathrm{s}/\tau}\approx5\times10^{-11}\) nm of film. Slow desorption from walls and gas held in poorly swept spaces are not in this estimate, so the purge should still be lengthened to see whether the intercept moves.

## A soft curve without decomposition

A second group of adsorption sites that fills slowly also makes the curve soft. Replace decomposition by a slow self-limited term:

\[
G(t)=g(1-e^{-kt})+g_s(1-e^{-k_st}).
\]

While \(k_st\ll1\), the second term is approximately \(g_sk_st\). It looks like decomposition and contributes little to the intercept. At long times its slope, \(g_sk_se^{-k_st}\), vanishes.

Take \(g_s=0.04\) nm and \(k_s=0.1\ \mathrm{s^{-1}}\), with \(g\) and \(k\) unchanged. At 8 s \(k_st\) is already 0.8, so the approximation is rough there, yet the curve still looks nearly straight. A line through the 2, 4, 6 and 8 s points has a slope of 0.0025 nm/s and misses no point by more than 0.0006 nm, which is less than the assumed thickness noise of 0.001 nm. Its intercept is 0.083 nm, close to the fast contribution, whereas the total self-limited growth is 0.120 nm. Extrapolation has discarded nearly a third of the self-limited growth.

Pulses much longer than \(1/k_s\) separate the two causes. Here \(1/k_s=10\) s, and between 40 and 80 s the mean slope is 0.00002 nm/s for the slow sites and still 0.004 nm/s for steady decomposition. If such pulses are impractical, the intercept should be reported as an estimate of the fast contribution, which is 3 % too high in this example, without a claim that the remainder is decomposition.

## The example beside a real process

The parameters are round values meant for the regime of HfO₂ grown from tetrakis(ethylmethylamido)hafnium and water near 620 K (about 350 °C), where thermal decomposition of this precursor is a concern. A growth per cycle just below 0.1 nm is typical in size. The adsorption and decomposition rates are chosen values, not measured ones, and can differ greatly between reactors and temperatures. If adsorption were much faster than assumed, the precursor supply would limit the initial growth. A reaction probability per impact of 0.01, for instance, corresponds to \(k\approx65\ \mathrm{s^{-1}}\) and \(gk\approx6F\); the curve then rises almost linearly and saturates on the time scale \(g/F\approx0.1\) s rather than \(1/k\).

Dividing the initial hafnium deposition rates by the ideal-gas impingement rate at 0.02 Torr gives reaction probabilities per impact of about \(5\times10^{-4}\) for adsorption on the free surface and \(8\times10^{-6}\) for decomposition. Decomposition can thus be a rare event per impact and still add 17 % of the growth in a 4 s pulse. The pulses of 40 to 80 s considered above serve only as a diagnostic.

A single curve cannot establish that decomposition ignores coverage. In the cases computed here, relaxing this assumption or allowing reopening moves the intercept from 3 % below \(g\) to 15 % above it. These are examples, not bounds. Roughening, a different density of the decomposed film and a change in site density from cycle to cycle have not been estimated.

For such a process, a useful report gives the intercept, the slope and the pulse range together. The slope states how much growth each further second adds; the intercept is an estimate of the self-limited growth. Variations of purge and pulse length can reveal leftover precursor and slow sites, and a change of pressure can show that the slope is not first order in pressure, as happens with reopening among other causes. None of them reveals a difference between \(r_0\) and \(r_1\). Excluding that error takes an independent value of \(g\), for instance from a curve at a lower temperature where decomposition on free sites is known to be negligible and the site density is known to be the same.
